# Bloch Drift Peak in a Miniband with Two Relaxation Times, part 2

A carrier moves along the axis of a superlattice of period $d$, in one miniband $\varepsilon(k)=(\Delta/2)(1-\cos kd)$ of width $\Delta$. We seek its drift velocity $v$ in a uniform steady field $F$. The charge is $e>0$, and $\omega=eFd/\hbar$ is the angular Bloch frequency. The subscript $p$ marks the velocity peak, and $m_0$ is the free-electron mass.

In the reversal model, the distribution $f$, with thermal form $f_0$, obeys

$$
\frac{\partial f}{\partial t} + \frac{eF}{\hbar}\frac{\partial f}{\partial k}
= -\frac{f - f_0}{\tau_\varepsilon}
- \frac{f(k) - f(-k)}{2\tau_{el}} .
$$

Energy relaxes in $\tau_\varepsilon$ by inelastic scattering. Elastic scattering reverses $k$ at the rate $1/(2\tau_{el})$. Velocity relaxes in $\tau_v$, with $1/\tau_v=1/\tau_\varepsilon+1/\tau_{el}$.

The averages are $S=\langle\sin kd\rangle$ and $C=\langle\cos kd\rangle$. The thermal value of $C$ is $C_0=I_1(u)/I_0(u)$, with $u=\Delta/(2k_BT)$ and $I_n$ the modified Bessel functions. The mean axial energy is $W=(\Delta/2)(1-C)$.

The two-time formula is

$$
v=v_p\frac{2x}{1+x^2},\qquad x=\omega\sqrt{\tau_v\tau_\varepsilon}=\frac{F}{F_p},\qquad
v_p=\frac{\Delta d}{4\hbar}C_0\sqrt{\frac{\tau_v}{\tau_\varepsilon}} .
$$

The peak is at $x=1$, where $C=C_0/2$ and

$$
F_p=\frac{\hbar}{ed\sqrt{\tau_v\tau_\varepsilon}} .
$$

A single relaxation time would give the peak velocity $\Delta d\, C_0/(4\hbar)$; the reduction factor is $\sqrt{\tau_v/\tau_\varepsilon}$. The slope from section 7 is

$$
\frac{d}{dx}\frac{2x}{1+x^2}
=\frac{2(1+x^2)-4x^2}{(1+x^2)^2}
=\frac{2(1-x^2)}{(1+x^2)^2} .
$$

The low-field mobility is

$$
\mu=\frac{e\Delta d^2C_0\tau_v}{2\hbar^2}=\frac{e\tau_v}{m^*}C_0,
\qquad m^*=\frac{2\hbar^2}{\Delta d^2} ,
$$

where $m^*$ is the band-bottom mass. At high field

$$
v\simeq\frac{\Delta C_0}{2eF\tau_\varepsilon} .
$$

With $a=1/\tau_v$ and $b=1/\tau_\varepsilon$, small deviations from the steady state vary as $e^{\lambda t}$, where

$$
(\lambda+a)(\lambda+b)+\omega^2=0,
\qquad
\lambda=-\frac{a+b}{2}\pm\sqrt{\frac{(a-b)^2}{4}-\omega^2} .
$$

## 12. A superlattice in numbers

Take a GaN/AlGaN superlattice grown in a non-polar direction, at 300 K. The wells are 2.5 nm wide, the barriers 1.5 nm wide and 0.30 eV high, and the mass is $0.20\,m_0$ throughout. The times are $\tau_\varepsilon=0.200$ ps and $\tau_{el}=0.050$ ps. All are rough typical values; the times in particular are assumptions.

The miniband follows from the one-electron Hamiltonian in plane waves $e^{i(k+nG)z}$, with $G=2\pi/d$. Its kinetic part is diagonal, $\hbar^2(k+nG)^2/2m$. A barrier of height $V$ and width $b$, centred at the origin, couples waves whose orders differ by $n\neq0$ through

$$
V_n=\frac{1}{d}\int_{-b/2}^{b/2}Ve^{-inGz}dz=\frac{V\sin(\pi nb/d)}{\pi n},
$$

and $V_0=Vb/d$. Diagonalisation gives $\Delta=55.7$ meV, with a gap of 162 meV to the second miniband. These digits belong to the equal-mass model: a barrier mass of $0.23\,m_0$, plausible for AlGaN, would narrow the miniband to about 48 meV.

With $k_BT=25.85$ meV, $u=55.72/(2\times25.85)=1.078$ and $C_0=0.473$. The relaxation rates add to $5+20=25$ per ps, so $\tau_v=0.040$ ps. Then

$$
\sqrt{\tau_v\tau_\varepsilon}=\sqrt{0.040\times0.200}=0.0894\ \text{ps},
\qquad \omega_p=11.18\ \text{rad/ps} .
$$

The Bloch energy is $\hbar\omega_p=7.36$ meV. This is the energy gained from the field over one period of 4.0 nm, so the peak field is 18.4 kV/cm.

The velocity scale $\Delta d/(2\hbar)$ is $1.693\times10^7$ cm/s. The one-time peak would be

$$
\tfrac12\times1.693\times10^7\times0.4732=4.01\times10^6\ \text{cm/s} .
$$

The reduction factor is $\sqrt{0.040/0.200}=0.447$, and therefore

$$
v_p=0.447\times4.01\times10^6=1.79\times10^6\ \text{cm/s}=1.79\times10^4\ \text{m/s} .
$$

The low-field mobility of the cosine band is 195 cm²/Vs. Its bottom mass $2\hbar^2/(\Delta d^2)$ is $0.17\,m_0$, lighter than the $0.25\,m_0$ of the computed miniband, which is not a pure cosine (section 15) and would give about 168 cm²/Vs at the same times. For a cosine band of this width, the mean axial energy rises from 14.7 meV in equilibrium to 21.3 meV at the peak.

The transient at the peak has decay rate $(25+5)/2=15$ per ps and angular frequency $\sqrt{125-100}=5$ rad/ps. One full oscillation would last about 1.3 ps, whereas the amplitude decays in about 0.07 ps.

## 13. Independent tests of the formula

The full kinetic equation was solved on a grid in $k$ for four sets of times and temperatures, including one without elastic scattering, at fields from 0.1 to 3 times $F_p$. The largest relative difference from $v(F)$ was $8\times10^{-14}$. A numerical search for the maximum reproduced its position within a relative error of $5\times10^{-8}$. Random trajectories following the same collision rules gave 1.000 times the predicted velocity at the example's peak. These tests establish the solution of the model; whether the model suits a superlattice is a separate question.

## 14. In-plane motion changes the peak strongly

Real carriers also move in the plane of the layers. An elastic collision conserves the total energy, but it can exchange axial for in-plane energy. It then relaxes $C$ as well as $S$, contrary to the reversal model.

The effect was sized by a three-dimensional trajectory calculation. Inelastic events occur at the rate $1/\tau_\varepsilon$ and restore thermal axial and in-plane motion. Elastic events are attempted at the rate $1/\tau_{el}$. Each proposes a uniformly distributed axial $k'$ and is accepted if the total energy leaves a non-negative in-plane energy. The uniform choice represents a constant matrix element, because the density of states of two-dimensional parabolic motion does not depend on energy. With the example's other inputs fixed, the velocities in units of $10^6$ cm/s are:

| Field (kV/cm) | Three-dimensional | Two-time formula |
|---|---|---|
| 9.2 | 2.05 | 1.43 |
| 18.4 | 2.81 | 1.79 |
| 27.6 | 2.94 | 1.65 |
| 46.0 | 2.61 | 1.24 |
| 73.6 | 1.99 | 0.84 |

The largest tabulated velocity is 64% above the two-time peak, and it occurs at 1.5 times the predicted field. Five fields do not locate the maximum closely, but the shift is clear.

Two changes act together. Elastic collisions now move axial energy into the plane. In addition, a carrier with total energy below $\Delta$ has fewer allowed final states, so its velocity relaxes more slowly than $1/\tau_{el}$ suggests. The calculation does not separate their contributions.

This matters when times are inferred from a measured curve. The two-time formulas can be inverted: with $R=4\hbar v_p/(\Delta dC_0)$ and $\tau_g=\hbar/(eF_pd)$,

$$
\tau_v=R\tau_g,\qquad \tau_\varepsilon=\tau_g/R .
$$

Treat the largest tabulated three-dimensional point as the peak. Then $R=2.94/4.01=0.73$ and $\tau_g=0.0894/1.5=0.060$ ps. The inferred energy time is about 0.08 ps, although the inelastic time put into the calculation was 0.20 ps. The fitted $\tau_\varepsilon$ is then an effective time for axial energy, including its transfer into the plane.

## 15. Band shape, tunnelling and broadening

The computed miniband is not a pure cosine: its second harmonic is $-0.108$ times the first. Solving the one-dimensional kinetic equation with the full band, at the same times, gives a peak of $1.61\times10^6$ cm/s at 18.7 kV/cm. The velocity is 10% below the cosine result and the field 2% above it.

Tunnelling to higher minibands was sized by evolving the quantum state through one Bloch period, starting in the lowest miniband at $k=0$. At the peak field the probability of ending outside that miniband is $7\times10^{-7}$. Most of even this small number comes from the abrupt start and end of the field in the calculation, and tunnelling itself is weaker still. At 20 times this field the probability is 0.16, and there it is true tunnelling. As far as tunnelling is concerned, the one-band model is therefore sound near the peak, but its $1/F$ tail cannot be continued to arbitrarily high field.

The energy $\hbar/\tau_v=16.5$ meV, listed in the output as collision broadening, measures velocity relaxation, in which each reversal counts twice. In the reversal model a carrier leaves its state at the lower rate $1/\tau_\varepsilon+1/(2\tau_{el})=15$ per ps. The collision broadening, $\hbar$ times this rate, is therefore 9.9 meV, or 0.18 of the miniband width. This is smaller than the width but not negligible, and the semiclassical result may have quantum corrections that are not calculated here. The broadening also exceeds the Bloch energy of 7.4 meV. The rate of leaving a state equals $(1/\tau_v+1/\tau_\varepsilon)/2$, so in the two-time model this ordering is general at the peak when $\tau_v<\tau_\varepsilon$:

$$
\frac{\omega_p}{(1/\tau_v+1/\tau_\varepsilon)/2}=\frac{2\sqrt{\tau_v\tau_\varepsilon}}{\tau_v+\tau_\varepsilon} < 1 .
$$

Separate levels of the Wannier–Stark ladder, spaced by $eFd$, are thus not clearly resolved at the peak.

## 16. Energy loss, temperature and density

The optical phonon energy of GaN is roughly 92 meV, larger than the miniband width. A carrier at the top of the miniband still needs about 36 meV of in-plane energy before it can emit such a phonon. Energy loss therefore depends on both motions, and a constant $\tau_\varepsilon$ is a simplification whose error has not been computed.

At 450 K, with the times unchanged, the smaller $C_0$ lowers $v_p$ to $1.28\times10^6$ cm/s, a loss of 29%. Any change of the scattering times with temperature comes in addition.

Degeneracy is governed by the fugacity $z$, which for $z\ll1$ is the occupation of the lowest state. The in-plane density of states is $m/(\pi\hbar^2)$ per area, including spin. Summing Boltzmann factors over both motions gives the volume density

$$
n=\frac{mk_BT}{\pi\hbar^2d}\,z\,e^{-u}I_0(u) .
$$

For $n=10^{16}$ cm$^{-3}$, $z=0.004$, so the non-degenerate average is justified.

## 17. Field domains

Beyond the peak, $dv/dF<0$ and a uniform field may be unstable. Let the fixed background charge balance a carrier density $n_0$, and let $\epsilon$ be the permittivity. Gauss's law and the total current are

$$
n=n_0+\frac{\epsilon}{e}\frac{\partial F}{\partial z},
\qquad
J=env(F)+\epsilon\frac{\partial F}{\partial t} .
$$

Here $z$ is position and diffusion is neglected. For a small change $\delta F$ at fixed $J$, the first-order terms give

$$
\frac{\partial\delta F}{\partial t}+v\frac{\partial\delta F}{\partial z}
=-\frac{en_0}{\epsilon}\frac{dv}{dF}\,\delta F .
$$

The disturbance drifts with the carriers and grows where $dv/dF<0$. To find the steepest fall, differentiate the slope from section 7 once more:

$$
\frac{d}{dx}\frac{2(1-x^2)}{(1+x^2)^2}=\frac{4x(x^2-3)}{(1+x^2)^3} .
$$

This vanishes at $x=\sqrt3$, where the slope is $2(-2)/16=-1/4$. The fastest growth rate is therefore $en_0v_p/(4\epsilon F_p)$.

With a relative permittivity of 10, a rough value, and $n_0=10^{16}$ cm$^{-3}$, the growth time is about 23 ps. Crossing 100 periods at $v_p$ takes about 22 ps. Without diffusion, a disturbance would grow by about a factor $e$ in one transit. Diffusion weakens this growth, the more so the shorter the disturbance, so this structure is at most marginal. At ten times the density, with the same length and drift curve, the exponent would be about ten, and the assumption of a uniform field would be unsafe beyond the peak.

## 18. The model beside real devices

Non-polar growth was chosen because polar GaN/AlGaN layers contain strong built-in fields, which alternate between well and barrier and would change the miniband. The example's mobility is well below that of good bulk GaN, roughly 1000 cm²/Vs at room temperature. Its peak field is about 160 times below a rough GaN breakdown field of 3000 kV/cm, so breakdown does not limit the uniform-field peak. Real interfaces are rough and layer widths fluctuate, which can shorten $\tau_{el}$ and disturb the miniband. Of the departures computed here, the inclusion of in-plane motion, through both changes named in section 14, moves the result furthest: from $1.8\times10^6$ to about $2.9\times10^6$ cm/s. For this structure the two-time formula gives the order of magnitude and the rise and fall of the velocity with field, not a design value. The complete numerical output follows these notes.

## Computed results

```
TESTS
largest relative error, v(F) formula vs grid: 7.7e-14
largest relative error, peak position: 5.2e-08
largest relative error, peak height: 3.0e-14
Monte Carlo / formula velocity at peak: 1.000
INPUTS (rough typical values)
well, barrier, period: 2.5, 1.5, 4.0 nm
barrier height: 0.30 eV; mass: 0.20 m0
tau_e, tau_el: 0.200, 0.050 ps; T: 300 K
MINIBAND
miniband width Delta: 55.72 meV
gap to second miniband: 162.1 meV
second/first harmonic of the band: -0.1080
DRIFT PEAK
kB T: 25.85 meV; u: 1.0777; C0: 0.4732
tau_v: 0.0400 ps; geometric mean time: 0.08944 ps
Bloch frequency at peak (angular): 11.180 rad/ps
Bloch energy at peak: 7.359 meV
peak field: 18.40 kV/cm
velocity scale Delta d/(2 hbar): 1.693e+07 cm/s
one-time peak velocity: 4.006e+06 cm/s
reduction factor: 0.4472
peak velocity: 1.792e+06 cm/s = 1.792e+04 m/s
low-field mobility: 194.8 cm2/Vs
mean energy: thermal 14.68 meV, at peak 21.27 meV
NEGLECTED EFFECTS
true band: peak field 18.68 kV/cm, velocity 1.609e+06 cm/s
elastic exchange with in-plane motion (Monte Carlo):
  F = 9.2 kV/cm: 2.05e+06 cm/s, two-time formula 1.43e+06 cm/s
  F = 18.4 kV/cm: 2.81e+06 cm/s, two-time formula 1.79e+06 cm/s
  F = 27.6 kV/cm: 2.94e+06 cm/s, two-time formula 1.65e+06 cm/s
  F = 46.0 kV/cm: 2.61e+06 cm/s, two-time formula 1.24e+06 cm/s
  F = 73.6 kV/cm: 1.99e+06 cm/s, two-time formula 8.43e+05 cm/s
outside lowest miniband after one period: 6.8e-07
same at 20 times the peak field: 1.6e-01
collision broadening hbar/tau_v: 16.46 meV
optical phonon energy (rough input): 92 meV
density (input): 1e+16 cm^-3; fugacity: 0.0041
peak velocity at 450 K, same times: 1.279e+06 cm/s
breakdown (rough input 3000 kV/cm) / peak field: 163
relative permittivity (rough input): 10
fastest domain growth time: 22.7 ps
transit time over 100 periods: 22.3 ps
```
